# Sidewall angles and the 45° mirror in off-cut silicon: verification in Python

```python
# Result under test: a V groove in silicon, etched along a <110> axis in a wafer
# tilted by delta from (100) about that axis, has {111} sidewalls at
#   alpha_1 = arccos(1/sqrt 3) - delta   and   alpha_2 = arccos(1/sqrt 3) + delta
# from the wafer surface. With delta = 9.74 degrees the first is the 45 degree mirror.
# Symbols: m = wafer normal, a = groove axis, e = in-surface direction across the
# groove, n = facet normal pointing out of the silicon, W = mask opening.
# Angles are in degrees at the interfaces of functions, lengths in micrometres.
import numpy as np
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

rad, deg = np.radians, np.degrees
Z = np.array([0.0, 0.0, 1.0])
AXIS = np.array([-1.0, 1.0, 0.0]) / np.sqrt(2)
FACETS = np.array([[1, 1, 1], [-1, -1, 1], [-1, 1, 1], [1, -1, 1]]) / np.sqrt(3)
N1, N2 = FACETS[0], FACETS[1]


def wafer_normal(tilt, axis_error=0.0):
    """Rotate [001] about the groove axis, itself turned by axis_error about [001]."""
    axis = Rotation.from_rotvec(rad(axis_error) * Z).apply(AXIS)
    return Rotation.from_rotvec(rad(tilt) * axis).apply(Z)


def angle_between(u, v):
    return deg(np.arccos(np.clip(np.dot(u, v), -1, 1)))


def beam_from_normal(m, n):
    """Reflect an in-surface beam; signed angle from m, positive towards the source."""
    across = np.cross(AXIS, m)
    beam = -np.sign(np.dot(across, n)) * across
    out = beam - 2 * np.dot(beam, n) * n
    return deg(np.arctan2(-np.dot(out, beam), np.dot(out, m)))


def etched_depth(x, time, W, m, floor_rate, slow_rate):
    """Depth left after the downward-moving fronts tangent to the opening have moved in."""
    psi = rad(np.linspace(-89, 89, 44501))
    e = np.cross(AXIS, m)
    q = np.outer(np.sin(psi), e) - np.outer(np.cos(psi), m)
    off = deg(np.arccos(np.clip(np.abs(q @ FACETS.T).max(axis=1), 0, 1)))
    rate = slow_rate + (floor_rate - slow_rate) * np.minimum(1, off / 30.0)
    reach = np.maximum(0, W * np.sin(psi)) + rate * time
    return np.array([np.min((reach - xi * np.sin(psi)) / np.cos(psi)) for xi in x])


def measure_groove(time, W, m, floor_rate, slow_rate):
    """Fit straight lines to both simulated walls; return angles and bottom depth."""
    x = np.linspace(0, W, 161)
    z = etched_depth(x, time, W, m, floor_rate, slow_rate)
    bottom = x[np.argmax(z)]
    left, right = x < bottom - 5, x > bottom + 5
    s1, c1 = np.polyfit(x[left], z[left], 1)
    s2, c2 = np.polyfit(x[right], z[right], 1)
    depth = c1 + s1 * (c2 - c1) / (s1 - s2)
    return deg(np.arctan(s1)), deg(np.arctan(-s2)), depth


# Inputs of the example
delta = 9.74
W = 200.0
floor_rate, slow_rate = 1.0, 0.01        # rough rates, micrometres per minute
cut_error, axis_error, mask_error = 0.5, 1.0, 0.5
groove_length = 2000.0

# Derived formulas
alpha0 = deg(np.arctan(np.sqrt(2)))
alpha1, alpha2 = alpha0 - delta, alpha0 + delta
a1, a2 = rad(alpha1), rad(alpha2)
cot_sum = 1 / np.tan(a1) + 1 / np.tan(a2)
depth = W / cot_sum

# Only two {111} families contain the groove axis
contains_axis = np.abs(FACETS @ AXIS) < 1e-12
assert contains_axis.tolist() == [True, True, False, False]

# Wall angles from rotated crystal vectors, for both senses of tilt
m = wafer_normal(delta)
assert abs(angle_between(Z, N1) - alpha0) < 1e-9
assert abs(angle_between(m, N1) - alpha1) < 1e-9
assert abs(angle_between(m, N2) - alpha2) < 1e-9
m_rev = wafer_normal(-delta)
assert abs(angle_between(m_rev, N1) - alpha2) < 1e-9
assert abs(angle_between(m_rev, N2) - alpha1) < 1e-9
# The mirror's outward normal leans to the side towards which m was tilted
assert np.dot(N1, m - Z * np.dot(m, Z)) > 0 > np.dot(N2, m - Z * np.dot(m, Z))
bottom_angle = 180 - angle_between(N1, N2)
assert abs(bottom_angle - (180 - 2 * alpha0)) < 1e-9

# Tilt that gives exactly 45 degrees
exact_tilt = brentq(lambda d: angle_between(wafer_normal(d), N1) - 45, 0, 30)
assert abs(exact_tilt - deg(np.arctan(3 - 2 * np.sqrt(2)))) < 1e-8

# Beam directions by vector reflection against the rule 2 alpha - 90
beam1, beam2 = beam_from_normal(m, N1), beam_from_normal(m, N2)
beam0 = beam_from_normal(Z, N1)
for beam, alpha in ((beam1, alpha1), (beam2, alpha2), (beam0, alpha0)):
    assert abs(beam - (2 * alpha - 90)) < 1e-8

# Etch simulation: angle tolerance is set by the 0.004 degree direction grid
sim1, sim2, sim_depth = measure_groove(300.0, W, m, floor_rate, 0.0)
assert abs(sim1 - alpha1) < 0.01 and abs(sim2 - alpha2) < 0.01
assert abs(sim_depth - depth) < 0.1

# Finite {111} rate: facets move parallel to themselves and undercut the mask.
# under1 is where the mirror plane, extended up to the mask, would meet it; an
# overhanging {111} plane limits the actual undercut on that side to under2.
sin_sum = 1 / np.sin(a1) + 1 / np.sin(a2)
close_time = W / (floor_rate * cot_sum - slow_rate * sin_sum)
under1 = slow_rate * close_time / np.sin(a1)
under2 = slow_rate * close_time / np.sin(a2)
real_depth = (W + under1 + under2) / cot_sum
early = 0.98 * close_time
x_fine = np.linspace(0, W, 401)
z_early = etched_depth(x_fine, early, W, m, floor_rate, slow_rate)
assert abs(z_early.max() - floor_rate * early) < 1e-6      # floor still present
late = 1.05 * close_time
late1, late2, late_depth = measure_groove(late, W, m, floor_rate, slow_rate)
assert abs(late1 - alpha1) < 0.01 and abs(late2 - alpha2) < 0.01
assert abs(late_depth - (W + slow_rate * late * sin_sum) / cot_sum) < 0.1
assert late_depth < 0.99 * floor_rate * late               # floor has vanished

# Error of the off-cut angle
m_cut = wafer_normal(delta + cut_error)
wall_shift = angle_between(m_cut, N1) - alpha1
beam_shift = beam_from_normal(m_cut, N1) - beam1
assert abs(wall_shift + cut_error) < 1e-8
assert abs(beam_shift + 2 * cut_error) < 1e-8

# Error of the tilt-axis direction
m_axis = wafer_normal(delta, axis_error)
axis_wall = angle_between(m_axis, N1)
dip = abs(90 - angle_between(m_axis, AXIS))
d, eps = rad(delta), rad(axis_error)
cos_wall = (np.cos(d) + np.sqrt(2) * np.sin(d) * np.cos(eps)) / np.sqrt(3)
assert abs(axis_wall - deg(np.arccos(cos_wall))) < 1e-8
assert abs(dip - deg(np.arcsin(np.sin(d) * np.sin(eps)))) < 1e-8

# Mask turned in the wafer plane: the groove grows to the slit's full extent
phi = rad(mask_error)
corners = np.array([[0, 0], [W, 0], [0, groove_length], [W, groove_length]])
turn = np.array([[np.cos(phi), -np.sin(phi)], [np.sin(phi), np.cos(phi)]])
turned_width = np.ptp((corners @ turn.T)[:, 0])
assert abs(turned_width - (W * np.cos(phi) + groove_length * np.sin(phi))) < 1e-8

# Planes closing the groove ends
end_angle = angle_between(m, FACETS[2])
assert abs(end_angle - angle_between(m, FACETS[3])) < 1e-9
assert abs(end_angle - deg(np.arccos(np.cos(d) / np.sqrt(3)))) < 1e-9

print(f"off-cut angle: {delta:.2f} deg")
print(f"(111) to (100) angle, untilted wafer: {alpha0:.4f} deg")
print(f"shallow wall (111), the mirror: {alpha1:.4f} deg")
print(f"steep wall (-1 -1 1): {alpha2:.4f} deg")
print(f"sum of the wall angles: {alpha1 + alpha2:.4f} deg")
print(f"angle at groove bottom: {bottom_angle:.4f} deg")
print(f"off-cut for exactly 45 deg: {exact_tilt:.4f} deg")
print(f"beam from wafer normal, mirror wall: {beam1:.4f} deg")
print(f"beam from wafer normal, steep wall: {beam2:.2f} deg")
print(f"beam from wafer normal, untilted wafer: {beam0:.2f} deg")
print(f"planes closing the groove ends: {end_angle:.2f} deg")
print(f"mask opening: {W:.0f} um")
print(f"groove depth, no undercut: {depth:.1f} um")
print(f"horizontal width of mirror wall: {depth / np.tan(a1):.1f} um")
print(f"horizontal width of steep wall: {depth / np.tan(a2):.1f} um")
print(f"slope length of mirror wall: {depth / np.sin(a1):.1f} um")
print(f"slope length of steep wall: {depth / np.sin(a2):.1f} um")
print(f"simulated mirror wall: {sim1:.2f} deg")
print(f"simulated steep wall: {sim2:.2f} deg")
print(f"simulated depth, no undercut: {sim_depth:.1f} um")
print(f"rough floor etch rate: {floor_rate:.2f} um/min")
print(f"rough (111) etch rate: {slow_rate:.2f} um/min")
print(f"time until the walls meet, if the floor stays flat: {close_time:.0f} min")
print(f"mirror plane extended up to mask, distance beyond edge: {under1:.2f} um")
print(f"undercut at steep wall: {under2:.2f} um")
print(f"depth with undercut: {real_depth:.1f} um")
print(f"assumed off-cut error: {cut_error:.1f} deg")
print(f"mirror wall change from it: {wall_shift:.2f} deg")
print(f"beam change from it: {beam_shift:.2f} deg")
print(f"assumed tilt-axis direction error: {axis_error:.1f} deg")
print(f"mirror wall change from it: {axis_wall - alpha1:.4f} deg")
print(f"slope of groove bottom from it: {dip:.3f} deg")
print(f"assumed mask rotation: {mask_error:.1f} deg")
print(f"groove length: {groove_length / 1000:.1f} mm")
print(f"opening after etching with turned mask: {turned_width:.1f} um")
print("finished without a failed check")
```

Output:

```
off-cut angle: 9.74 deg
(111) to (100) angle, untilted wafer: 54.7356 deg
shallow wall (111), the mirror: 44.9956 deg
steep wall (-1 -1 1): 64.4756 deg
sum of the wall angles: 109.4712 deg
angle at groove bottom: 70.5288 deg
off-cut for exactly 45 deg: 9.7356 deg
beam from wafer normal, mirror wall: -0.0088 deg
beam from wafer normal, steep wall: 38.95 deg
beam from wafer normal, untilted wafer: 19.47 deg
planes closing the groove ends: 55.32 deg
mask opening: 200 um
groove depth, no undercut: 135.3 um
horizontal width of mirror wall: 135.4 um
horizontal width of steep wall: 64.6 um
slope length of mirror wall: 191.4 um
slope length of steep wall: 150.0 um
simulated mirror wall: 45.00 deg
simulated steep wall: 64.48 deg
simulated depth, no undercut: 135.4 um
rough floor etch rate: 1.00 um/min
rough (111) etch rate: 0.01 um/min
time until the walls meet, if the floor stays flat: 138 min
mirror plane extended up to mask, distance beyond edge: 1.95 um
undercut at steep wall: 1.53 um
depth with undercut: 137.7 um
assumed off-cut error: 0.5 deg
mirror wall change from it: -0.50 deg
beam change from it: -1.00 deg
assumed tilt-axis direction error: 1.0 deg
mirror wall change from it: 0.0017 deg
slope of groove bottom from it: 0.169 deg
assumed mask rotation: 0.5 deg
groove length: 2.0 mm
opening after etching with turned mask: 217.4 um
finished without a failed check
```
